## Appendix: Resistive cutoff and self-resonance of a model Esaki diode

### Model and conventions

The diode is biased in its negative-differential-resistance region and described by a small-signal model. A junction resistance $-R$ (with $R>0$) lies in parallel with a capacitance $C$. This pair is in series with a resistance $r_s$ and a lead inductance $L$. All four elements are independent of frequency and amplitude. With time dependence $e^{j\omega t}$ and $\omega=2\pi f$, the terminal impedance is

$$Z=r_s+j\omega L+\frac{1}{-1/R+j\omega C}.$$

The assumed parameters are $R$ = 40 Ω, $r_s$ = 5 Ω, $C$ = 20 fF and $L$ = 2 pH. The numerical results below belong to this model diode.

The maximum oscillation frequency is the highest $f$ at which a passive load $Z_L$, with $\mathrm{Re}\,Z_L\ge 0$, can sustain a steady sinusoidal current. A nonzero loop current requires $Z+Z_L=0$, and hence $\mathrm{Re}\,Z\le 0$.

### Wrong attempt

**The following argument and its answer are wrong.**

> The junction voltage $V$ drives a current of magnitude $|V|/R$ through the negative resistance and $\omega C|V|$ through the capacitance. The two are equal at $\omega=1/(RC)$. Above this frequency the capacitance carries the larger current, so the negative resistance can no longer sustain an oscillation. Therefore
>
> $$f_{\max}=\frac{1}{2\pi RC}\qquad\text{(wrong)},$$
>
> which gives 199 GHz.

### Symptom

Take $f$ = 400 GHz, which lies above the claimed maximum. The terminal resistance there is $\mathrm{Re}\,Z$ = −2.93 Ω, which is still negative. A load resistance of 2.93 Ω in series with an inductance of 4.35 pH makes $Z+Z_L=0$. This passive load sustains an oscillation at a frequency that the attempt forbids.

### Faulty line

The fault is the step from "the capacitance carries the larger current" to "the negative resistance can no longer sustain an oscillation". The capacitive current is in quadrature with $V$ and takes no average power. For peak amplitude $|V|$, the negative resistance supplies $|V|^2/(2R)$ at every frequency.

The competing loss inside the diode occurs in $r_s$, which carries the total current. Supply and loss balance when

$$\frac{|V|^2}{2R}=\frac{r_s|V|^2}{2}\left(\frac{1}{R^2}+\omega^2C^2\right).$$

The attempt omitted $r_s$, and with it this balance.

### Mended derivation

Rationalising the parallel term gives

$$\mathrm{Re}\,Z=r_s-\frac{R}{1+(\omega RC)^2},\qquad
\mathrm{Im}\,Z=\omega\left[L-\frac{R^2C}{1+(\omega RC)^2}\right].$$

**Resistive cutoff.** For $R>r_s$, $\mathrm{Re}\,Z$ starts at the negative value $r_s-R$ and rises monotonically with frequency. It vanishes when $1+(\omega RC)^2=R/r_s$, so

$$f_r=\frac{1}{2\pi RC}\sqrt{\frac{R}{r_s}-1}.$$

This is the maximum oscillation frequency at fixed $R$. It is reached with a lossless load whose reactance cancels $\mathrm{Im}\,Z$.

**Self-resonance.** For $R^2C>L$, the bracket in $\mathrm{Im}\,Z$ vanishes at the nonzero frequency

$$f_x=\frac{1}{2\pi}\sqrt{\frac{1}{LC}-\frac{1}{(RC)^2}}.$$

The two frequencies are ordered by

$$(2\pi)^2\left(f_x^2-f_r^2\right)=\frac{r_sRC-L}{r_sRLC^2},$$

so $f_x>f_r$ exactly when $L<r_sRC$. A purely resistive load can sustain a sinusoid at nonzero frequency only at $f_x$, and only if $f_x\le f_r$.

**Optimum over $R$.** Let $R$ vary while $r_s$ and $C$ stay fixed. Then

$$\frac{d}{dR}(2\pi f_r)^2=\frac{2r_s-R}{r_sC^2R^3}.$$

The derivative is positive for $r_s<R<2r_s$ and negative for $R>2r_s$. The maximum therefore lies at $R=2r_s$:

$$f_{r,\max}=\frac{1}{4\pi r_sC}.$$

At this value of $R$ the square root in $f_r$ equals 1, and $1/(2\pi RC)$ coincides with $f_r$. For $R>2r_s$ the wrong formula gives too low a frequency; for $r_s<R<2r_s$ it gives too high a one.

### Size of the error

| Quantity for the model diode | Frequency (GHz) |
|---|---:|
| Wrong maximum, $1/(2\pi RC)$ | 199 |
| Resistive cutoff, $f_r$ | 526 |
| Self-resonance, $f_x$ | 771 |
| Greatest cutoff over $R$, $1/(4\pi r_sC)$ | 796 |

The correct maximum exceeds the wrong one by the factor $\sqrt{R/r_s-1}$ = 2.65. The attempt thus underestimates the maximum oscillation frequency by 62.2 %.

Since $f_x>f_r$ here, a purely resistive load cannot sustain a sinusoidal oscillation. At $f_r$ the lossless load must supply a series inductance $r_sRC-L$ = 2.00 pH. The greatest cutoff over $R$ would require $R$ = 10.0 Ω at the same $r_s$ and $C$.